# Isolated-System Potentials from Pseudo-Charges and Truncated Coulomb Kernels: Two Derivations: test program

```python
"""Pseudo-charges combined with truncated Coulomb kernels.

Result under test: let d be the largest distance from a wanted field point to
any point of the source region, which includes every whole muffin-tin ball.  The kernel
4 pi (1-cos(G Rc))/G^2 gives the isolated interstitial potential when
d <= Rc <= Tmin-d, Tmin being the shortest lattice vector.  For a slab the same
condition holds along z with half-width zc and cell height Lz.
Hartree atomic units; charge of nuclei is positive.  R: sphere radius,
M_l: axial multipole moment, N: pseudo-charge order, G: reciprocal vector.
The model charge in each ball is symmetric about the z axis, so only m=0
moments occur.
"""
from math import prod
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import spherical_jn, eval_legendre, erf, erfc

PI = np.pi
R = 1.5
N = 10
LMAX = 6
GMAX = 16.0
GAUSS_ELECTRONS = 3.0
# centre z, nuclear charge, core electrons, dipole and quadrupole coefficients
SPHERES = [(-1.6, 5.0, 2.0, 0.2, 0.1), (1.6, 3.0, 2.0, -0.2, 0.1)]


def nodes(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def odd_factorial(k):
    return prod(range(k, 0, -2))


def reciprocal(lengths, gmax):
    axes = []
    for length in lengths:
        top = int(gmax * length / (2 * PI))
        axes.append(2 * PI / length * np.arange(-top, top + 1))
    mesh = np.meshgrid(*axes, indexing="ij")
    G = np.stack([m.ravel() for m in mesh], axis=1)
    g = np.sqrt((G**2).sum(axis=1))
    keep = g <= gmax
    return G[keep], g[keep]


def sphere_kernel(g, rc):
    safe = np.where(g > 0, g, 1.0)
    return np.where(g > 0, 4 * PI * (1 - np.cos(safe * rc)) / safe**2,
                    2 * PI * rc**2)


def slab_kernel(gp, gz, zc):
    p = np.where(gp > 1e-12, gp, 1.0)
    q = np.where(np.abs(gz) > 1e-12, gz, 1.0)
    general = 4 * PI / (p**2 + gz**2) * (
        1 + np.exp(-p * zc) * (gz / p * np.sin(gz * zc) - np.cos(gz * zc)))
    line = 4 * PI / q**2 * (1 - np.cos(q * zc) - q * zc * np.sin(q * zc))
    line = np.where(np.abs(gz) > 1e-12, line, -2 * PI * zc**2)
    return np.where(gp > 1e-12, general, line)


def pseudo_transform(G, g, moments):
    safe = np.where(g > 0, g, 1.0)
    x = safe * R
    bessel = spherical_jn(N + 1, x)
    cosine = G[:, 2] / safe
    total = np.zeros(len(g), complex)
    for l, moment in enumerate(moments):
        factor = odd_factorial(2 * N + 3) / odd_factorial(2 * l - 1)
        total += (moment * (-1j)**l * eval_legendre(l, cosine) * factor
                  * bessel / (x**(N - l + 1) * R**l))
    total[g == 0] = moments[0]
    return total


def core_number_density(sphere, s2, z):
    """Core electrons per volume at local height z and squared radius s2."""
    _, _, electrons, dip, quadru = sphere
    c0 = electrons * 105 / (32 * PI * R**3)
    return (1 - s2 / R**2)**2 * (c0 + dip * z + quadru * (3 * z**2 - s2) / 2)


def gauss_charge(r2):
    return -GAUSS_ELECTRONS * PI**-1.5 * np.exp(-r2)


def sphere_charge(sphere, s, c):
    """Electronic charge density in a ball at radius s and polar cosine c."""
    a = sphere[0]
    return (gauss_charge(s**2 + a**2 + 2 * a * s * c)
            - core_number_density(sphere, s**2, s * c))


s_n, s_w = nodes(0, R, 32)
c_n, c_w = nodes(-1, 1, 32)
S, C = np.meshgrid(s_n, c_n, indexing="ij")
W = np.outer(s_w * s_n**2, c_w)


def true_moments(sphere):
    rho = sphere_charge(sphere, S, C)
    m = [2 * PI * np.sum(W * S**l * eval_legendre(l, C) * rho)
         for l in range(LMAX + 1)]
    m[0] += sphere[1]
    return np.array(m)


def continued_moments(G, g, coeff, volume, a):
    """Moments, inside the ball at height a, of the plane-wave density."""
    use = np.abs(coeff) > 1e-17
    safe = np.where(g[use] > 0, g[use], 1e-4)
    cosine = G[use, 2] / safe
    wave = coeff[use] * np.exp(1j * G[use, 2] * a) / volume
    return np.array([np.sum(
        wave * 4 * PI * 1j**l * eval_legendre(l, cosine) * R**(l + 2)
        * spherical_jn(l + 1, safe * R) / safe).real for l in range(LMAX + 1)])


def evaluate(points, G, weights):
    return np.array([np.sum(weights * np.exp(1j * (G @ p))).real
                     for p in np.asarray(points, float)])


def solve_molecule(length, gmax):
    G, g = reciprocal([length] * 3, gmax)
    volume = length**3
    smooth = -GAUSS_ELECTRONS * np.exp(-g**2 / 4)
    total = smooth.astype(complex)
    continued = []
    for sphere in SPHERES:
        pw = continued_moments(G, g, smooth, volume, sphere[0])
        continued.append(pw)
        total += (pseudo_transform(G, g, true_moments(sphere) - pw)
                  * np.exp(-1j * G[:, 2] * sphere[0]))
    return G, g, total / volume, continued


phi = 2 * PI * np.arange(48) / 48


def core_potential(sphere, point):
    """Direct Coulomb integral over core electrons, field point outside."""
    rho = core_number_density(sphere, S**2, S * C)
    side = (S * np.sqrt(1 - C**2))[:, :, None]
    dist = np.sqrt((point[0] - side * np.cos(phi))**2
                   + (point[1] - side * np.sin(phi))**2
                   + (point[2] - sphere[0] - (S * C)[:, :, None])**2)
    return -np.sum((W * rho)[:, :, None] / dist) * 2 * PI / 48


def outside_sphere_potential(sphere, point):
    dist = np.linalg.norm(np.asarray(point) - [0, 0, sphere[0]])
    return sphere[1] / dist + core_potential(sphere, point)


def gauss_potential(point):
    r = np.linalg.norm(point)
    return -GAUSS_ELECTRONS * erf(r) / r


def direct_potential(point):
    return gauss_potential(point) + sum(
        outside_sphere_potential(s, point) for s in SPHERES)


# Kernels against their defining integrals.
for g0 in (0.7, 2.3):
    num = quad(lambda r: 4 * PI * np.sin(g0 * r) / g0, 0, 9, limit=200)[0]
    assert abs(num - sphere_kernel(np.array(g0), 9.0)) < 1e-8
for gp0, gz0 in ((0.4, 0.9), (0.0, 0.7)):
    def profile(z):
        return 2 * PI * np.exp(-gp0 * z) / gp0 if gp0 > 0 else -2 * PI * z
    num = 2 * quad(lambda z: profile(z) * np.cos(gz0 * z), 0, 7.3,
                   limit=200)[0]
    assert abs(num - slab_kernel(np.array(gp0), np.array(gz0), 7.3)) < 1e-8

# Pseudo-charge transform against integration of the explicit density.
for l in range(4):
    shape = S**l * (1 - S**2 / R**2)**(N - l) * eval_legendre(l, C)
    norm = 2 * PI * np.sum(W * S**l * eval_legendre(l, C) * shape)
    num = 2 * PI * np.sum(W * shape * np.exp(-2.7j * S * C)) / norm
    unit = np.eye(4)[l]
    formula = pseudo_transform(np.array([[0, 0, 2.7]]), np.array([2.7]), unit)
    assert abs(num - formula[0]) < 1e-9

# Isolated cation: cell-size scan.
points = [(0, 0, 4), (0, 0, -4), (4, 0, 0), (1.2, 1, 0), (2, 2, 2),
          (0, -2.4, -3.2)]
reference = np.array([direct_potential(p) for p in points])
source_radius = 4.0
target_radius = max(np.linalg.norm(p) for p in points)
d_max = source_radius + target_radius
outside_charge = GAUSS_ELECTRONS * (
    erfc(source_radius)
    + 2 * source_radius * np.exp(-source_radius**2) / np.sqrt(PI))
cell_errors = {}
for length in (10.0, 12.0, 14.0, 16.0, 18.0):
    G, g, density, continued = solve_molecule(length, GMAX)
    weights = sphere_kernel(g, length / 2) * density
    values = evaluate(points, G, weights)
    cell_errors[length] = np.max(np.abs(values - reference))
assert cell_errors[10.0] > 1e-2
assert cell_errors[16.0] < 1e-5 and cell_errors[18.0] < 1e-5

# The last cell, length 18, is kept for the next tests.
rc = length / 2
for sphere, pw in zip(SPHERES, continued):
    for l in range(LMAX + 1):
        rho = gauss_charge(S**2 + sphere[0]**2 + 2 * sphere[0] * S * C)
        num = 2 * PI * np.sum(W * S**l * eval_legendre(l, C) * rho)
        assert abs(num - pw[l]) < 1e-7
periodic = np.where(g > 0, 4 * PI / np.where(g > 0, g, 1)**2, 0)
periodic_error = np.max(np.abs(
    evaluate(points, G, periodic * density) - reference))
assert periodic_error > 1e-2
corner = (8.0, 8.0, 8.0)
corner_value = evaluate([corner], G, weights)[0]
corner_reference = direct_potential(corner)
assert abs(corner_value) < 1e-5 and corner_reference > 0.05

# Interior of the first sphere from its surface values.
sphere = SPHERES[0]
depth = 0.6
b_n, b_w = nodes(-1, 1, 16)
surface = [(R * np.sqrt(1 - c**2), 0, sphere[0] + R * c) for c in b_n]
v_surface = evaluate(surface, G, weights)
interior = sphere[1] * (1 / depth - 1 / R)
t1, w1 = nodes(0, depth, 24)
t2, w2 = nodes(depth, R, 24)
for l in range(11):
    leg = eval_legendre(l, c_n) * c_w * (2 * l + 1) / 2
    rho1 = sphere_charge(sphere, t1[:, None], c_n[None, :]) @ leg
    rho2 = sphere_charge(sphere, t2[:, None], c_n[None, :]) @ leg
    inner = np.sum(w1 * t1**(l + 2) * rho1)
    outer = np.sum(w2 * t2**(1.0 - l) * rho2)
    whole = inner + np.sum(w2 * t2**(l + 2) * rho2)
    interior += 4 * PI / (2 * l + 1) * (
        inner / depth**(l + 1) + depth**l * outer
        - depth**l * whole / R**(2 * l + 1))
    edge = (2 * l + 1) / 2 * np.sum(b_w * eval_legendre(l, b_n) * v_surface)
    interior += edge * (depth / R)**l
# Direct integral in polar coordinates centred on the field point.
core_direct = 0.0
for u, wu in zip(c_n, c_w):
    reach = -depth * u + np.sqrt(R**2 - depth**2 * (1 - u**2))
    t, wt = nodes(0, reach, 24)
    s2 = depth**2 + t**2 + 2 * depth * t * u
    core_direct -= 2 * PI * wu * np.sum(
        wt * t * core_number_density(sphere, s2, depth + t * u))
inside_point = (0, 0, sphere[0] + depth)
interior_reference = (sphere[1] / depth + core_direct
                      + gauss_potential(inside_point)
                      + outside_sphere_potential(SPHERES[1], inside_point))
assert abs(interior - interior_reference) < 1e-5

# A unit point charge: its whole pseudo-charge ball must be uncut.
unit_weights = (sphere_kernel(g, rc) * pseudo_transform(G, g, [1.0])
                / length**3)
d_safe, d_cut = 7.4, 8.7
diagonal = np.ones(3) / np.sqrt(3)
v_safe, v_cut = evaluate([d_safe * diagonal, d_cut * diagonal], G,
                         unit_weights)
norm = 4 * PI * np.sum(s_w * s_n**2 * (1 - s_n**2 / R**2)**N)
cut_direct = 0.0
for lo, hi in ((0, rc - d_cut), (rc - d_cut, R)):
    s, w = nodes(lo, hi, 40)
    shell = 4 * PI * s**2 * (1 - s**2 / R**2)**N / norm
    visible = np.minimum(rc, d_cut + s) - (d_cut - s)
    cut_direct += np.sum(w * shell * visible / (2 * d_cut * s))
assert abs(v_safe - 1 / d_safe) < 1e-5
assert abs(v_cut - cut_direct) < 1e-5
assert abs(v_cut - 1 / d_cut) > 1e-3

# Plane-wave cutoff dependence at fixed cell.
cutoff_errors = {GMAX: cell_errors[18.0]}
for gmax in (8.0, 12.0):
    G, g, density, _ = solve_molecule(18.0, gmax)
    v = evaluate(points, G, sphere_kernel(g, 9.0) * density)
    cutoff_errors[gmax] = np.max(np.abs(v - reference))
assert cutoff_errors[8.0] > cutoff_errors[12.0] > cutoff_errors[16.0]

# Neutral dipolar slab, square lattice; two point charges in the ball.
SIDE = 5.0
BALL_Z = -1.0
POINT_CHARGES = [(3.0, 0.0), (-1.0, 0.3)]   # charge, height above BALL_Z
CLOUD_Q, CLOUD_Z = -2.0, 0.5
slab_points = [(0, 0, 5), (0, 0, -5), (1, 2, 3), (2.5, 2.5, 0), (2, 0, -1.5)]


def solve_slab(height):
    G, g = reciprocal([SIDE, SIDE, height], GMAX)
    moments = [sum(q * h**l for q, h in POINT_CHARGES)
               for l in range(LMAX + 1)]
    rho = (CLOUD_Q * np.exp(-g**2 / 4 - 1j * G[:, 2] * CLOUD_Z)
           + pseudo_transform(G, g, moments) * np.exp(-1j * G[:, 2] * BALL_Z))
    gp = np.hypot(G[:, 0], G[:, 1])
    w = slab_kernel(gp, G[:, 2], height / 2) * rho / (SIDE**2 * height)
    return G, gp, w


def lattice_sum(point):
    """Smoothly cut real-space sum, extrapolated to infinite cut radius."""
    ticks = SIDE * np.arange(-480, 481)
    u2 = (point[0] - ticks[:, None])**2 + (point[1] - ticks[None, :])**2
    r = np.sqrt(u2 + (point[2] - CLOUD_Z)**2)
    v = CLOUD_Q * erf(r) / r
    for q, h in POINT_CHARGES:
        v += q / np.sqrt(u2 + (point[2] - BALL_Z - h)**2)
    table = [np.sum(np.exp(-u2 / m**2) * v) for m in (30, 60, 120, 240, 480)]
    for k in range(1, 5):
        table = [(2**k * b - a) / (2**k - 1)
                 for a, b in zip(table[:-1], table[1:])]
    return table[0]


slab_reference = np.array([lattice_sum(p) for p in slab_points])
slab_errors = {}
for height in (10.0, 20.0):
    G, gp, w = solve_slab(height)
    slab_values = evaluate(slab_points, G, w)
    slab_errors[height] = np.max(np.abs(slab_values - slab_reference))
assert slab_errors[10.0] > 1e-2 and slab_errors[20.0] < 1e-5
flat = gp < 1e-12
upper, lower = evaluate([(0, 0, 5), (0, 0, -5)], G[flat], w[flat])
dipole = CLOUD_Q * CLOUD_Z + sum(q * (BALL_Z + h) for q, h in POINT_CHARGES)
step_formula = 4 * PI * dipole / SIDE**2
assert abs(upper - lower - step_formula) < 1e-5
assert abs(upper + lower) < 1e-5
slab_reach = max(abs(p[2]) for p in slab_points) + CLOUD_Z + source_radius
assert slab_reach <= 10.0 <= 20.0 - slab_reach

hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"Sphere radius R = {R} bohr; order N = {N}; lmax = {LMAX}")
print(f"Gaussian exp(-r^2), electrons = {GAUSS_ELECTRONS}")
for i, s in enumerate(SPHERES):
    print(f"sphere {i+1}: z={s[0]} bohr, Z={s[1]}, core electrons={s[2]}")
    print(f"  core coefficients: dipole {s[3]}, quadrupole {s[4]} a.u.")
print("sphere 1 moments (e bohr^l): l, true, continued, pseudo")
for l, (a, b) in enumerate(zip(true_moments(SPHERES[0]), continued[0])):
    if l < 4:
        print(f"  {l} {a:.6f} {b:.6f} {a-b:.6f}")
print(f"source radius {source_radius}, target radius {target_radius:.1f} bohr")
print(f"d = {d_max:.1f} bohr; smallest cubic cell 2d = {2*d_max:.1f} bohr")
print(f"Gaussian charge outside source radius = {outside_charge:.1e} e")
print("L (bohr), Rc=L/2 (bohr), max error (hartree/e)")
for a, e in cell_errors.items():
    print(f"  {a:.0f} {a/2:.0f} {e:.2e}")
print("L=18 bohr: point (bohr), V solver, V direct (hartree/e)")
for p, a, b in zip(points, values, reference):
    print(f"  {p} {a:.6f} {b:.6f}")
print(f"ordinary periodic kernel, max error = {periodic_error:.4f} hartree/e")
print(f"remote point {corner} bohr: solver {corner_value:.1e},")
print(f"  direct {corner_reference:.6f} hartree/e")
print("L=18 bohr: Gmax (1/bohr), max error (hartree/e)")
for a in sorted(cutoff_errors):
    print(f"  {a:.0f} {cutoff_errors[a]:.2e}")
print(f"inside sphere 1, {depth} bohr above centre:")
print(f"  solver {interior:.6f}, direct {interior_reference:.6f} hartree/e")
print("unit point charge: distance (bohr), solver, 1/distance (hartree/e)")
print(f"  uncut ball {d_safe}: {v_safe:.6f} {1/d_safe:.6f}")
print(f"  cut ball {d_cut}: {v_cut:.6f} {1/d_cut:.6f}")
print(f"  cut ball by direct integration: {cut_direct:.6f} hartree/e")
print(f"slab: side {SIDE} bohr, ball z {BALL_Z} bohr, dz {slab_reach} bohr")
print(f"  (charge e, height bohr) in ball: {POINT_CHARGES}")
print(f"  Gaussian charge {CLOUD_Q} e at z={CLOUD_Z} bohr")
for a, e in slab_errors.items():
    print(f"  Lz={a:.0f} bohr, zc={a/2:.0f} bohr: max error {e:.2e} hartree/e")
print("slab Lz=20: point (bohr), solver, lattice sum (hartree/e)")
for p, a, b in zip(slab_points, slab_values, slab_reference):
    print(f"  {p} {a:.6f} {b:.6f}")
print(f"slab dipole per cell = {dipole:.3f} e bohr")
print(f"vacuum levels: upper {upper:.6f}, lower {lower:.6f} hartree/e")
print(f"step: solver {upper-lower:.6f}, formula {step_formula:.6f} hartree/e")
print(f"step = {(upper-lower)*hartree_ev:.3f} V")
print("PASS")
```

Printed output:

```
Sphere radius R = 1.5 bohr; order N = 10; lmax = 6
Gaussian exp(-r^2), electrons = 3.0
sphere 1: z=-1.6 bohr, Z=5.0, core electrons=2.0
  core coefficients: dipole 0.2, quadrupole 0.1 a.u.
sphere 2: z=1.6 bohr, Z=3.0, core electrons=2.0
  core coefficients: dipole -0.2, quadrupole 0.1 a.u.
sphere 1 moments (e bohr^l): l, true, continued, pseudo
  0 2.192341 -0.807659 3.000000
  1 -0.831905 -0.670338 -0.161568
  2 -0.526993 -0.477421 -0.049572
  3 -0.294436 -0.294436 -0.000000
source radius 4.0, target radius 4.0 bohr
d = 8.0 bohr; smallest cubic cell 2d = 16.0 bohr
Gaussian charge outside source radius = 1.6e-06 e
L (bohr), Rc=L/2 (bohr), max error (hartree/e)
  10 5 1.77e-01
  12 6 7.33e-03
  14 7 8.34e-06
  16 8 2.75e-07
  18 9 2.59e-07
L=18 bohr: point (bohr), V solver, V direct (hartree/e)
  (0, 0, 4) 0.221411 0.221411
  (0, 0, -4) 0.697601 0.697601
  (4, 0, 0) 0.172374 0.172374
  (1.2, 1, 0) -0.128138 -0.128138
  (2, 2, 2) 0.136815 0.136815
  (0, -2.4, -3.2) 0.482011 0.482011
ordinary periodic kernel, max error = 0.1575 hartree/e
remote point (8.0, 8.0, 8.0) bohr: solver -4.8e-09,
  direct 0.062609 hartree/e
L=18 bohr: Gmax (1/bohr), max error (hartree/e)
  8 2.19e-03
  12 1.86e-05
  16 2.59e-07
inside sphere 1, 0.6 bohr above centre:
  solver 3.506196, direct 3.506196 hartree/e
unit point charge: distance (bohr), solver, 1/distance (hartree/e)
  uncut ball 7.4: 0.135135 0.135135
  cut ball 8.7: 0.096133 0.114943
  cut ball by direct integration: 0.096133 hartree/e
slab: side 5.0 bohr, ball z -1.0 bohr, dz 9.5 bohr
  (charge e, height bohr) in ball: [(3.0, 0.0), (-1.0, 0.3)]
  Gaussian charge -2.0 e at z=0.5 bohr
  Lz=10 bohr, zc=5 bohr: max error 1.07e+00 hartree/e
  Lz=20 bohr, zc=10 bohr: max error 3.97e-07 hartree/e
slab Lz=20: point (bohr), solver, lattice sum (hartree/e)
  (0, 0, 5) -0.834703 -0.834703
  (0, 0, -5) 0.841053 0.841053
  (1, 2, 3) -0.811030 -0.811030
  (2.5, 2.5, 0) -0.125789 -0.125789
  (2, 0, -1.5) 0.615666 0.615666
slab dipole per cell = -3.300 e bohr
vacuum levels: upper -0.829380, lower 0.829380 hartree/e
step: solver -1.658761, formula -1.658761 hartree/e
step = -45.137 V
PASS
```
